# PAW local orbitals with the largest weight in an energy window: a numerical check

```python
# Result under test (Hartree atomic units, l=2 channel, u = r*R(r), <f|g> over 0..R):
# captured weight W[chi] = sum_nu w_nu |<chi|psi_nu>|^2 of a normalized in-sphere orbital
# chi = sum_n a_n phi_n is maximal for the leading eigenvector of  O rho O a = lam O a,
# rho = sum w c c^+, c = PAW projections, O = <phi|phi>; not for that of rho itself.
# To second order in the energy offsets,
# a wave u(E0) loses the fraction N[sig^2+(E0-Ebar)^2], the optimum N sig^2, with
# N = <udot|udot>, Ebar and sig^2 the in-sphere-weighted mean and variance, T = total weight.
# Model: Gaussian metal well, cos^2 ligand shell outside R whose depth varies with k.
import numpy as np
from scipy.linalg import eigh, eigh_tridiagonal, svdvals
from scipy.integrate import solve_ivp
from scipy.optimize import minimize, minimize_scalar
from scipy.constants import physical_constants

EV = physical_constants['Hartree energy in eV'][0]
h, R, L, V0, V0REF = 0.005, 2.5, 12.0, 15.0, 14.0
r0, b, V1, dV1, nk, dE2, dE2alt = 3.7, 1.2, 1.8, 0.15, 12, 0.3, 0.6
r = h*np.arange(1, int(round(L/h)))
m = int(round(R/h))
rs = r[:m]
wt = np.full(m, h)
wt[-1] = h/2
rng = np.random.default_rng(1)

def vat(x, depth): return 3.0/x**2 - depth*np.exp(-x**2)
def ip(A, B): return A.conj().T @ (wt[:, None]*B)
def norms2(A): return wt @ np.abs(A)**2
def levels(v, n):
    e, vec = eigh_tridiagonal(1/h**2 + v, np.full(len(r)-1, -0.5/h**2),
                              select='i', select_range=(0, n-1))
    return e, vec/np.sqrt(h)

def regular(E, depth):
    # sphere-normalized regular solution (m+1 points) and its orthogonal energy derivative
    E = np.atleast_1d(np.asarray(E, float))
    u = np.zeros((m+2, len(E))); d = np.zeros_like(u)
    u[1] = h**3
    v = vat(r[:m], depth)
    for i in range(1, m+1):
        f = 2 + 2*h*h*(v[i-1]-E)
        u[i+1] = f*u[i] - u[i-1]
        d[i+1] = f*d[i] - d[i-1] - 2*h*h*u[i]
    u, d = u[1:], d[1:m+1]
    n = np.sqrt(norms2(u[:m]))
    u = u/n
    d = (d - u[:m]*(wt @ (u[:m]*d)))/n
    return u, d

def weight(chi, Psi, w):
    return float(w @ np.abs((wt*chi.conj()) @ Psi)**2/(wt @ np.abs(chi)**2))
def kernel_eigs(Psi, w): return svdvals(np.sqrt(wt)[:, None]*Psi*np.sqrt(w))**2

def dataset(depth, e1, de):
    E = np.array([e1, e1+de])
    u, _ = regular(E, depth)
    pw = np.array([3, 5, 7])
    M = np.array([R**pw, pw*R**(pw-1), pw*(pw-1)*R**(pw-2)])
    rhs = np.array([u[m-1], (u[m]-u[m-2])/(2*h), 2*(vat(R, depth)-E)*u[m-1]])
    phit = (rs[:, None]**pw) @ np.linalg.solve(M, rhs)
    gp = ((1-(rs/R)**4)**2)[:, None]*phit
    return u[:m], phit, gp @ np.linalg.inv(ip(phit, gp))

def paw_c(ds, Psi): return np.linalg.solve(ip(ds[2], ds[0]), ip(ds[2], Psi))
def optimum(phi, c, w):
    O = ip(phi, phi); rho = (c*w) @ c.conj().T
    lam, a = eigh(O @ rho @ O, O)
    return lam[::-1], a[:, -1], rho
def raw_orbital(phi, c, w): return phi @ eigh((c*w) @ c.conj().T)[1][:, -1]

e1 = levels(vat(r, V0), 1)[0][0]
e1ref = levels(vat(r, V0REF), 1)[0][0]
assert e1 < e1ref < 0
shell = np.where(np.abs(r-r0) < b, np.cos(np.pi*(r-r0)/(2*b))**2, 0.0)
assert np.max(shell[:m]) < 1e-12
Eb = np.zeros((nk, 3)); Pb = np.zeros((m, nk, 2))
for j in range(nk):
    e, vec = levels(vat(r, V0) - (V1+dV1*np.cos(np.pi*(j+0.5)/nk))*shell, 3)
    Eb[j], Pb[:, j, :] = e, vec[:m, :2]
assert Eb[:, 0].max() < Eb[:, 1].min() and Eb[:, 1].max() < Eb[:, 2].min()
win = {'p': (Pb[:, :, 0], Eb[:, 0]), 'd': (Pb[:, :, 1], Eb[:, 1]),
       'pd': (Pb.reshape(m, 2*nk), Eb[:, :2].reshape(-1))}

# eigenvectors inside the sphere are the regular solution (independent ODE; O(h^2) grid error)
for band in (0, 1):
    E = Eb[0, band]
    sol = solve_ivp(lambda x, y: [y[1], 2*(vat(x, V0)-E)*y[0]], (1e-3, R+1e-9),
                    [1e-9, 3e-6], t_eval=rs, method='DOP853', rtol=1e-10, atol=1e-18)
    P = Pb[:, :1, band]
    assert 1 - weight(sol.y[0], P, np.ones(1))/norms2(P)[0] < 1e-5

ds = dataset(V0, e1, dE2); phi, phit, proj = ds
dsalt = dataset(V0, e1, dE2alt); dsref = dataset(V0REF, e1ref, dE2)
print(f"well depth {V0} Ha (mismatched ref {V0REF} Ha), width 1 bohr, R {R} bohr")
print(f"shell r0 {r0} bohr, half-width {b} bohr, depth {V1}+{dV1}cos k Ha, nk {nk}")
print(f"wall {L} bohr, grid {h} bohr; phi2 offset {dE2} Ha (alt {dE2alt} Ha)")
print(f"atomic level e1 {e1:.4f} Ha; mismatched ref level {e1ref:.4f} Ha")
for i, nm in enumerate(('p', 'd', 'third')):
    print(f"band {nm}: {Eb[:, i].min():.4f} to {Eb[:, i].max():.4f} Ha")
print(f"overlap O12 {ip(phi, phi)[0, 1]:.4f} (alt {ip(dsalt[0], dsalt[0])[0, 1]:.4f}), dimensionless")
Ne1 = norms2(regular(e1, V0)[1])[0]
print(f"N(e1) {Ne1:.3f} Ha^-2; N^-1/2 {Ne1**-0.5:.4f} Ha = {EV*Ne1**-0.5:.2f} eV")
print("all weights below are dimensionless (states per orbital and spin)")

res = {}
pool = regular(np.linspace(-1.2, 0.6, 6), V0)[0][:m]
for nm, (Psi, E) in win.items():
    w = np.full(len(E), 1.0/nk)
    s = w*norms2(Psi); T = s.sum()
    Ebar = s @ E/T; var = s @ (E-Ebar)**2/T
    ub, db = regular(Ebar, V0); N = norms2(db)[0]
    lex = kernel_eigs(Psi, w)
    assert lex[0] <= 1 and abs(lex.sum()-T) < 1e-10
    c = paw_c(ds, Psi); rec = phi @ c
    assert np.allclose(ip(proj, Psi-(phi-phit) @ c), c, atol=1e-9)
    lam, a, rho = optimum(phi, c, w); chi = phi @ a
    # brute-force maximization of the definition over the mixing angle
    Wang = lambda t: weight(np.cos(t)*phi[:, 0]+np.sin(t)*phi[:, 1], rec, w)
    ts = np.linspace(0, np.pi, 721); t0 = ts[np.argmax([Wang(t) for t in ts])]
    opt = minimize_scalar(lambda t: -Wang(t), bounds=(t0-0.01, t0+0.01),
                          method='bounded', options={'xatol': 1e-10})
    assert abs(-opt.fun-lam[0]) < 1e-9
    best = np.cos(opt.x)*phi[:, 0]+np.sin(opt.x)*phi[:, 1]
    assert 1 - weight(best, chi[:, None], np.ones(1)) < 1e-8
    sin2 = 1 - (wt @ (chi*phi[:, 0]))**2
    assert abs(weight(phi[:, 0], rec, w) - (lam[0]-(lam[0]-lam[1])*sin2)) < 1e-10
    rem = Psi-rec
    eta = w @ (2*np.sqrt(norms2(Psi)*norms2(rem)) + norms2(rem))
    assert abs(lam[0]-lex[0]) <= eta
    # random single orbitals and orthonormal pairs never beat the kernel eigenvalues
    for _ in range(200):
        trial = np.stack([chi, db[:, 0]], 1) + rng.choice([0.02, 0.3])*pool @ rng.normal(size=(6, 2))
        q = np.linalg.qr(np.sqrt(wt)[:, None]*trial)[0]/np.sqrt(wt)[:, None]
        W1, W2 = weight(q[:, 0], Psi, w), weight(q[:, 1], Psi, w)
        assert W1 <= lex[0]+1e-12 and W1+W2 <= lex[0]+lex[1]+1e-12
    # change of partial-wave basis, projections recomputed with the dual projectors
    A = np.diag([1.0, 1/20.0])
    ds2 = (phi @ A, phit @ A, proj @ np.linalg.inv(A).T)
    c2 = paw_c(ds2, Psi); lam2, a2, _ = optimum(ds2[0], c2, w)
    assert np.allclose(lam2, lam, atol=1e-9)
    assert 1 - weight(ds2[0] @ a2, chi[:, None], np.ones(1)) < 1e-9
    raw1 = weight(raw_orbital(phi, c, w), rec, w)
    raw2 = weight(raw_orbital(ds2[0], c2, w), rec, w)
    assert max(raw1, raw2) <= lam[0]+1e-12
    c1sq, c1alt = w @ c[0]**2, w @ paw_c(dsalt, Psi)[0]**2
    Wp1, Wp2, Wc, Wb = (weight(x, Psi, w) for x in (phi[:, 0], phi[:, 1], chi, ub[:m, 0]))
    pr = dsref[0]
    Wr1 = weight(pr[:, 0], Psi, w)
    Wrp = weight(pr @ optimum(pr, paw_c(dsref, Psi), w)[1], Psi, w)
    Wrb = optimum(pr, np.linalg.solve(ip(pr, pr), ip(pr, Psi)), w)[0][0]
    assert Wr1 <= Wrb+1e-12 and Wrp <= Wrb+1e-12 and Wrb <= lex[0]+1e-12
    res[nm] = dict(lex=lex, lam=lam, Wp1=Wp1, Wc=Wc, raw1=raw1, raw2=raw2, c1=c1sq,
                   c1a=c1alt, Wr1=Wr1, Wrb=Wrb, s=s, E=E, Ebar=Ebar, var=var, N=N, T=T, rho=rho)
    print(f"[{nm}] T {T:.4f}, Ebar {Ebar:.4f} Ha, Ebar-e1 {Ebar-e1:.4f} Ha, sigma {var**0.5:.4f} Ha, N {N:.3f} Ha^-2")
    print(f"[{nm}] exact kernel lam1 {lex[0]:.4f}, lam2 {lex[1]:.5f}, lam3 {lex[2]:.2e}")
    print(f"[{nm}] rho11 {rho[0,0]:.4f}, rho12 {rho[0,1]:.4f}, rho22 {rho[1,1]:.4f}; a2/a1 {a[1]/a[0]:.4f}")
    print(f"[{nm}] PAW lam1 {lam[0]:.4f}, lam2 {lam[1]:.5f}, sin^2(phi1,chi) {sin2:.4f}")
    print(f"[{nm}] remainder |r|^2/T {w @ norms2(rem)/T:.2e}, Weyl bound {eta:.4f}")
    print(f"[{nm}] exact-state W: phi1 {Wp1:.4f}, phi2 {Wp2:.4f}, chi_opt {Wc:.4f}, u(Ebar) {Wb:.4f}")
    print(f"[{nm}] loss phi1 {1-Wp1/T:.4f} (law {N*(var+(e1-Ebar)**2):.4f}); best {1-lex[0]/T:.4f} (law {N*var:.4f})")
    print(f"[{nm}] raw-rho eigenvector W {raw1:.4f}, after phi2 -> phi2/20 {raw2:.4f}")
    print(f"[{nm}] sum w c1^2 {c1sq:.4f}, with alt phi2 {c1alt:.4f}")
    print(f"[{nm}] mismatched ref W: phi1 {Wr1:.4f}, PAW chi {Wrp:.4f}, best in span {Wrb:.4f}")

p, d, pd = res['p'], res['d'], res['pd']
assert p['Wp1'] < 0.97*p['lex'][0] and p['Wc'] > p['Wp1']          # phi1 poor off its energy
assert d['Wp1']/d['lex'][0] > p['Wp1']/p['lex'][0]                  # better near its energy
assert pd['lam'][0]-pd['raw2'] > 1e-3 and abs(pd['raw1']-pd['raw2']) > 1e-3
assert abs(p['c1']-p['c1a']) > 1e-3 and abs(p['c1']-p['Wp1']) > 1e-3
assert d['Wr1'] < d['Wp1'] and d['Wrb']-d['Wr1'] > 1e-3
assert pd['lex'][0] < p['lex'][0]+d['lex'][0]-1e-4
print(f"common vs separate radial functions: {pd['lex'][0]:.4f} < {p['lex'][0]+d['lex'][0]:.4f}")

# rank-one rho: raw eigenvector is optimal
c = paw_c(ds, Pb[:, 0, :1]); one = np.ones(1)
assert abs(weight(raw_orbital(phi, c, one), phi @ c, one) - norms2(phi @ c)[0]) < 1e-10
# unitary mixing of the two window states at each k
mix = np.zeros((m, nk, 2), complex)
for j in range(nk):
    U = np.linalg.qr(rng.normal(size=(2, 2))+1j*rng.normal(size=(2, 2)))[0]
    mix[:, j, :] = Pb[:, j, :] @ U
w = np.full(2*nk, 1.0/nk)
assert np.allclose(optimum(phi, paw_c(ds, mix.reshape(m, -1)), w)[2], pd['rho'], atol=1e-10)
# complex coefficients: index order of rho and the maximum
c = rng.normal(size=(2, 5))+1j*rng.normal(size=(2, 5)); w = np.full(5, 0.2)
lam, a, rho = optimum(phi, c, w); rec = phi @ c
f = lambda x: -weight(phi @ (x[:2]+1j*x[2:]), rec, w)
top = max(-minimize(f, rng.normal(size=4), method='BFGS').fun for _ in range(4))
assert abs(top-lam[0]) < 1e-6*lam[0] and abs(weight(phi @ a, rec, w)-lam[0]) < 1e-10
assert lam[0]-weight(phi @ a.conj(), rec, w) > 1e-6

# orders of the loss laws: shrink all energy offsets about Ebar by a factor sc
def shrunk(q, sc):
    U = regular(q['Ebar']+sc*(q['E']-q['Ebar']), V0)[0][:m]
    ws = q['s']/q['T']; k = kernel_eigs(U, ws)
    u0 = regular([q['Ebar']+sc*(e1-q['Ebar']), q['Ebar']], V0)[0][:m]
    law1 = q['N']*sc*sc*(q['var']+(e1-q['Ebar'])**2); law2 = q['N']*sc*sc*q['var']
    return (abs((1-weight(u0[:, 0], U, ws))/law1-1), abs(k[1:].sum()/law2-1),
            k[0]-weight(u0[:, 1], U, ws))
for nm in ('p', 'pd'):
    x2, x1 = shrunk(res[nm], 0.04), shrunk(res[nm], 0.02)
    assert x1[0] < 0.03 and x1[1] < 0.03 and x2[0] > 1.5*x1[0] and x2[1] > 1.5*x1[1]
    print(f"[{nm}] rel. error of laws, scale 0.04: {x2[0]:.2e}, {x2[1]:.2e}; 0.02: {x1[0]:.2e}, {x1[1]:.2e}")
ratio = shrunk(pd, 0.1)[2]/shrunk(pd, 0.05)[2]
assert 11 < ratio < 22
print(f"[pd] deficit lam1-W[u(Ebar)], ratio for scale 0.1 vs 0.05: {ratio:.2f}")
for nm in res:
    q = res[nm]
    print(f"[{nm}] W[phi1]/lam1 {q['Wp1']/q['lex'][0]:.4f}, W[chi_opt]/lam1 {q['Wc']/q['lex'][0]:.4f}, Ebar-e1 {EV*(q['Ebar']-e1):.2f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
well depth 15.0 Ha (mismatched ref 14.0 Ha), width 1 bohr, R 2.5 bohr
shell r0 3.7 bohr, half-width 1.2 bohr, depth 1.8+0.15cos k Ha, nk 12
wall 12.0 bohr, grid 0.005 bohr; phi2 offset 0.3 Ha (alt 0.6 Ha)
atomic level e1 -0.4389 Ha; mismatched ref level -0.1438 Ha
band p: -0.7039 to -0.5392 Ha
band d: -0.4185 to -0.3891 Ha
band third: 0.1297 to 0.1319 Ha
overlap O12 0.8440 (alt 0.5688), dimensionless
N(e1) 3.601 Ha^-2; N^-1/2 0.5270 Ha = 14.34 eV
all weights below are dimensionless (states per orbital and spin)
[p] T 0.1671, Ebar -0.5890 Ha, Ebar-e1 -0.1501 Ha, sigma 0.0531 Ha, N 2.567 Ha^-2
[p] exact kernel lam1 0.1660, lam2 0.00111, lam3 2.72e-08
[p] rho11 0.3042, rho12 -0.1057, rho22 0.0386; a2/a1 -0.3416
[p] PAW lam1 0.1634, lam2 0.00101, sin^2(phi1,chi) 0.0622
[p] remainder |r|^2/T 3.91e-04, Weyl bound 0.0061
[p] exact-state W: phi1 0.1550, phi2 0.0767, chi_opt 0.1660, u(Ebar) 0.1660
[p] loss phi1 0.0724 (law 0.0650); best 0.0067 (law 0.0072)
[p] raw-rho eigenvector W 0.1634, after phi2 -> phi2/20 0.1633
[p] sum w c1^2 0.3042, with alt phi2 0.2097
[p] mismatched ref W: phi1 0.1597, PAW chi 0.1654, best in span 0.1655
[d] T 0.8353, Ebar -0.4076 Ha, Ebar-e1 0.0314 Ha, sigma 0.0101 Ha, N 3.733 Ha^-2
[d] exact kernel lam1 0.8350, lam2 0.00032, lam3 2.44e-10
[d] rho11 0.6870, rho12 0.0820, rho22 0.0111; a2/a1 0.1208
[d] PAW lam1 0.8361, lam2 0.00031, sin^2(phi1,chi) 0.0034
[d] remainder |r|^2/T 6.75e-06, Weyl bound 0.0042
[d] exact-state W: phi1 0.8320, phi2 0.6389, chi_opt 0.8350, u(Ebar) 0.8350
[d] loss phi1 0.0040 (law 0.0041); best 0.0004 (law 0.0004)
[d] raw-rho eigenvector W 0.8361, after phi2 -> phi2/20 0.8361
[d] sum w c1^2 0.6870, with alt phi2 0.7702
[d] mismatched ref W: phi1 0.8192, PAW chi 0.8334, best in span 0.8336
[pd] T 1.0025, Ebar -0.4378 Ha, Ebar-e1 0.0011 Ha, sigma 0.0716 Ha, N 3.607 Ha^-2
[pd] exact kernel lam1 0.9871, lam2 0.01535, lam3 9.00e-07
[pd] rho11 0.9912, rho12 -0.0237, rho22 0.0497; a2/a1 0.0190
[pd] PAW lam1 0.9867, lam2 0.01420, sin^2(phi1,chi) 0.0001
[pd] remainder |r|^2/T 7.08e-05, Weyl bound 0.0103
[pd] exact-state W: phi1 0.9871, phi2 0.7157, chi_opt 0.9871, u(Ebar) 0.9871
[pd] loss phi1 0.0154 (law 0.0185); best 0.0153 (law 0.0185)
[pd] raw-rho eigenvector W 0.9861, after phi2 -> phi2/20 0.3040
[pd] sum w c1^2 0.9912, with alt phi2 0.9799
[pd] mismatched ref W: phi1 0.9789, PAW chi 0.9850, best in span 0.9853
common vs separate radial functions: 0.9871 < 1.0011
[p] rel. error of laws, scale 0.04: 6.61e-03, 2.92e-03; 0.02: 3.32e-03, 1.46e-03
[pd] rel. error of laws, scale 0.04: 4.24e-03, 4.28e-03; 0.02: 2.08e-03, 2.10e-03
[pd] deficit lam1-W[u(Ebar)], ratio for scale 0.1 vs 0.05: 18.10
[p] W[phi1]/lam1 0.9339, W[chi_opt]/lam1 0.9997, Ebar-e1 -4.08 eV
[d] W[phi1]/lam1 0.9964, W[chi_opt]/lam1 1.0000, Ebar-e1 0.85 eV
[pd] W[phi1]/lam1 0.9999, W[chi_opt]/lam1 1.0000, Ebar-e1 0.03 eV
ALL CHECKS PASSED
```
